# Copper(I) yield from a ring-disk electrode with an unknown gap

Cupric ions arriving at a copper-plating disk can take up two electrons and become metal, or take up one and leave as dissolved Cu(I). This page infers the Cu(I) yield in a model bath for plating interconnect copper. The same data give the effective gap between disk and ring and the outer radius of the ring.

## The data

The disk has radius $r_1$ = 2.5 mm, taken as free of error. An insulating gap reaches to $r_2$ and the ring to $r_3$; both radii are unknown. The readings below are made up for this exercise and rounded as data are. All currents are magnitudes with the background subtracted.

| Run | Disk | Ring | Disk current / mA | Ring current / mA |
|---|---|---|---|---|
| A | disconnected, no reaction | Cu(II) to metal, transport limit | 0 | $i_R^0$ = 1.455 |
| B | Cu(II) to metal, transport limit | as in A | $i_L$ = 1.250 | $i_R^s$ = 0.987 |
| C | working potential | Cu(I) to Cu(II), transport limit | $i_D$ = 0.600 | $i_R$ = 0.0321 |

The rotation rate and the bath are the same in all runs. Errors are independent, with standard error $\sigma$ = 0.002 mA for every nonzero current except the ring current of run C, which has $\sigma_R$ = 0.0002 mA.

The model rests on these premises:

- The flow is steady and laminar, and the surface is flat and insulating outside the electrodes. Deposits change neither the areas nor the flatness.
- Dissolved copper moves by convection and by diffusion normal to the surface. Radial diffusion and migration are neglected.
- The diffusion layer is thin enough for the leading terms of the velocity near the surface: $v_r = C r z$ and $v_z = -C z^2$, with $C \propto \omega^{3/2}\nu^{-1/2}$. Here $\omega$ is the angular velocity and $\nu$ the kinematic viscosity.
- Cu(I) does not react in solution and is absent from the bulk. In run C it leaves the disk with uniform flux, and the ring starts free of copper metal.

## From flow to collection efficiency

The collection efficiency $N$ is the fraction of a species released uniformly by the disk that a ring holding its surface concentration at zero captures.

**Change variables.** With diffusion coefficient $D$, the concentration obeys

$$ C\left(r z\,\partial_r c - z^2\,\partial_z c\right) = D\,\partial_z^2 c . $$

Put $s=(r/r_1)^3$ and $w=rz$. The equation becomes

$$ w\,\partial_s c = \kappa\,\partial_w^2 c,\qquad \kappa = \frac{D r_1^3}{3C}. $$

The amount leaving the surface between $s$ and $s+ds$ is proportional to $q\,ds$, where $q=-\partial_w c$ at $w=0$. A uniform flux over the disk means $q\propto s^{-1/3}$ for $0<s<1$.

**Find the response to a source.** Material released at $s'$ gives, downstream,

$$ c\propto (s-s')^{-2/3}\exp\left[-\frac{w^3}{9\kappa(s-s')}\right]. $$

This satisfies the transport equation, has no flux at $w=0$ and keeps $\int w\,c\,dw$ constant. The surface concentration caused by any distribution $q$ is therefore proportional to $\int q(s')(s-s')^{-2/3}ds'$.

**Let the ring absorb.** Define

$$ a=\left(\frac{r_2}{r_1}\right)^3-1,\qquad b=\frac{r_3^3-r_2^3}{r_1^3},\qquad S=1+a+b . $$

The ring occupies $1+a<s<S$. For a unit source at $s_0$, its absorption density $p$ must cancel the surface concentration:

$$ \int_{1+a}^{s} \frac{p(s')\,ds'}{(s-s')^{2/3}} = \frac{1}{(s-s_0)^{2/3}} . $$

This is an Abel equation. Its solution is

$$ p(s)=\frac{\sqrt3}{2\pi}\left(\frac{1+a-s_0}{s-1-a}\right)^{1/3}\frac{1}{s-s_0}. $$

Integrated over the ring, $p$ gives the captured fraction $1-F[(1+a-s_0)/b]$, where

$$ F(t)=\frac{\sqrt3}{2\pi}\int_0^t\frac{d\lambda}{\lambda^{2/3}(1+\lambda)} $$

$$ =\frac{\sqrt3}{4\pi}\ln\frac{(1+t^{1/3})^3}{1+t}+\frac{3}{2\pi}\arctan\frac{2t^{1/3}-1}{\sqrt3}+\frac14 . $$

$F$ rises from 0 at $t=0$ to 1 as $t\to\infty$.

**Average over the disk.** The area fraction inside radius $r$ is $x=(r/r_1)^2=s^{2/3}$. Uniform release weights equal areas equally, so

$$ N=\int_0^1\left\{1-F\left[\frac{1+a-x^{3/2}}{b}\right]\right\}dx . $$

Integrate by parts and substitute $u=s/(1+a-s)$:

$$ N=1-F\left(\frac ab\right)-\frac{\sqrt3}{2\pi}\,b^{2/3}\int_0^{1/a}u^{2/3}\left[\frac1{1+u}-\frac1{u+S/b}\right]du . $$

For $m=1$ and $m=S/b$, write $u^{2/3}/(u+m)=u^{-1/3}-m\,u^{-1/3}/(u+m)$. The pure powers cancel, and the remaining integrals follow from

$$ \frac{\sqrt3}{2\pi}\int_0^{1/a}\frac{m\,u^{-1/3}}{u+m}\,du=m^{2/3}\left[1-F(ma)\right]. $$

The result is the Albery-Bruckenstein formula:

$$ N=1-F\left(\frac ab\right)+b^{2/3}[1-F(a)]-S^{2/3}\left[1-F\left(\frac{aS}{b}\right)\right]. $$

Neither $\omega$, $D$ nor $\nu$ remains. An $N$ measured with Cu(II) therefore applies to Cu(I), even if the two diffuse at different rates.

## What runs A and B measure

At the transport limit the concentration deficit at an electrode is uniform. On the disk this requires $q\propto s^{-1/3}$, because

$$ \int_0^s s'^{-1/3}(s-s')^{-2/3}ds'=\frac{2\pi}{\sqrt3} $$

does not depend on $s$. On the ring with an inactive disk, the same deficit requires the same function of $s-1-a$. Integration over the two electrodes gives amounts in the ratio $1:b^{2/3}$. Both reactions take two electrons per ion, so

$$ \frac{i_R^0}{i_L}=b^{2/3}. $$

When the disk also works, its deficit drifts outwards. By linearity, the ring loses the fraction $N$ of the disk current:

$$ i_R^s=i_R^0-N i_L=i_R^0\left(1-N b^{-2/3}\right). $$

The bracket is the shielding factor. Solving for the unknowns gives

$$ b=\left(\frac{i_R^0}{i_L}\right)^{3/2},\qquad N=\frac{i_R^0-i_R^s}{i_L}. $$

The data yield $b$ = 1.256, $N$ = 0.3744 and a shielding factor of 0.678.

## Inferring the gap

The remaining unknown, $a$, follows from the formula for $N$. Differentiation gives

$$ N_a\equiv\frac{\partial N}{\partial a}=-\frac{2}{3S^{1/3}}\left[1-F\left(\frac{aS}{b}\right)\right], $$

$$ N_b\equiv\frac{\partial N}{\partial b}=\frac23\left\{\frac{1-F(a)}{b^{1/3}}-\frac{1-F(aS/b)}{S^{1/3}}\right\}. $$

All terms containing $F'$ cancel. Since $F<1$ at finite argument, $N$ falls steadily with $a$ at fixed $b$, so at most one gap fits the data. A numerical root search gives $a$ = 0.258. Then

$$ r_2=r_1(1+a)^{1/3},\qquad r_3=r_1S^{1/3}, $$

which places the outer edge of the ring at 3.399 mm and makes the gap $r_2-r_1$ equal to 0.199 mm.

## Inferring the Cu(I) yield

Let $J$ be the number of Cu(II) ions consumed by the disk per second in run C, and $X$ the fraction that leaves as Cu(I). This fraction takes one electron per ion and the rest takes two. With elementary charge $e$,

$$ i_D=eJ[X+2(1-X)]=eJ(2-X),\qquad i_R=eJNX . $$

Division removes $J$:

$$ \rho\equiv\frac{i_R}{N i_D}=\frac{X}{2-X},\qquad X=\frac{2\rho}{1+\rho}. $$

The data give $\rho$ = 0.1429 and $X$ = 0.2501. Note that $\rho$ is a ratio of currents, while $X$ is a ratio of ions.

## How the errors carry through

All error formulas here are of first order in the errors.

**Collection efficiency.** From its definition,

$$ \delta N=\frac{\delta i_R^0-\delta i_R^s-N\,\delta i_L}{i_L},\qquad \sigma_N=\frac{\sigma}{i_L}\sqrt{2+N^2}. $$

This gives $\sigma_N$ = 0.0023.

**Gap.** The values of $N$ and $b$ share two readings, so their errors must not be combined as if independent. Start from $\delta a=(\delta N-N_b\,\delta b)/N_a$ and insert the readings:

$$ \frac{\partial a}{\partial i_R^0}=\frac1{N_a}\left(\frac1{i_L}-\frac{3bN_b}{2i_R^0}\right),\qquad \frac{\partial a}{\partial i_R^s}=-\frac1{N_a i_L}, $$

$$ \frac{\partial a}{\partial i_L}=\frac1{N_a i_L}\left(\frac{3bN_b}{2}-N\right). $$

Multiply $\sigma$ by the root of the sum of squares to obtain $\sigma_a$ = 0.0105. The standard error of the gap is then

$$ \sigma_{\rm gap}=\frac{r_1}{3(1+a)^{2/3}}\,\sigma_a , $$

or 0.008 mm. Its relative error is 6.1 times that of $N$.

**Yield.** Differentiating $X(\rho)$ gives

$$ \frac{\delta X}{X}=\left(1-\frac X2\right)\left(\frac{\delta i_R}{i_R}-\frac{\delta i_D}{i_D}-\frac{\delta N}{N}\right). $$

Runs A and B are independent of run C, so the three contributions add in quadrature:

$$ \sigma_X=X\left(1-\frac X2\right)\sqrt{\left(\frac{\sigma_R}{i_R}\right)^2+\left(\frac{\sigma}{i_D}\right)^2+\left(\frac{\sigma_N}{N}\right)^2}. $$

The relative errors under the root are 0.62 %, 0.33 % and 0.63 %, in that order. They give $\sigma_X$ = 0.0021.

## If you calculate N from a drawing instead

Suppose a drawing has the right $r_1$ and $r_3$ but puts $r_2$ too far out by $\delta r_2$ = 0.02 mm, a value chosen for this exercise. At fixed $r_3$ the sum $a+b$ is fixed, so $\delta b=-\delta a$ and

$$ \delta N=(N_a-N_b)\,\delta a=-\frac{2[1-F(a)]}{3b^{1/3}}\,\delta a,\qquad \delta a=\frac{3r_2^2}{r_1^3}\,\delta r_2 . $$

The calculated $N$ is too small by 2.3 %, and the yield comes out too large by 0.0051. This shift exceeds the standard error $\sigma_X$ of the yield calibrated by shielding.

## Result

| Quantity | Inferred value | Standard error |
|---|---|---|
| Collection efficiency $N$ | 0.3744 | 0.0023 |
| Effective gap $r_2-r_1$ / mm | 0.199 | 0.008 |
| Outer ring radius $r_3$ / mm | 3.399 | 0.004 |
| Cu(I) yield $X$ | 0.2501 | 0.0021 |

The error of $r_3$ follows from $\delta r_3=r_1(\delta a+\delta b)/(3S^{2/3})$, with the contributions of each reading to $\delta a$ and $\delta b$ added before squaring.